# Hartree–Fock estimate of Gaunt effects on AuH bond length and frequency, part 1

(Sections cited here and not found follow in the second part.)

**Definitions and conventions**

Hartree atomic units are used: \(\hbar=m_e=e=4\pi\varepsilon_0=1\). The speed of light is \(c=137.0360\), so \(c^{-2}=5.3251\times10^{-5}\) is the square of the fine-structure constant. The symbol \(\boldsymbol\alpha\) is kept for the Dirac matrices, whose off-diagonal blocks are the Pauli matrices \(\boldsymbol\sigma\) and whose diagonal blocks vanish. A spinor is \(\psi=(\phi,\xi)\), with large component \(\phi\) and small component \(\xi\). With the rest energy removed, the one-electron operator is
\[ h=c\,\boldsymbol\alpha\cdot\mathbf p+(\beta-1)c^2+V_{\rm nuc}. \]
The Dirac–Coulomb (DC) Hamiltonian is \(\sum_i h_i+\sum_{i<j}1/r_{ij}\). The Dirac–Coulomb–Gaunt (DCG) Hamiltonian adds, for each pair,
\[ g_{12}=-\frac{\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2}{r_{12}}, \]
which is the magnetic current–current energy \(-\mathbf v_1\cdot\mathbf v_2/(c^2r_{12})\) of two equal charges with the Dirac velocity \(\mathbf v=c\boldsymbol\alpha\) inserted. All wave functions are single determinants, built from positive-energy spinors wherever the Dirac operator is used and from ordinary orbitals in the pseudopotential model of step 7.

For a quantity \(X\), the relativistic change is \(\delta X_{\rm rel}=X_{\rm DC}-X_{\rm NR}\), where NR means the limit \(c\to\infty\), and the Gaunt change is \(\delta X_G=X_{\rm DCG}-X_{\rm DC}\). The potential curve of the molecule is \(V(R)\), with minimum \(R_e\), force constant \(k=V''(R_e)\) and harmonic frequency \(\omega=\sqrt{k/\mu}\), where \(\mu\) is the reduced mass. Primes on \(V\) and \(\Delta E\) denote \(d/dR\).

**Problem**

Estimate \(\delta R_G\) and \(\delta\omega_G\) for AuH at the closed-shell Hartree–Fock level and compare them in sign and size with \(\delta R_{\rm rel}\) and \(\delta\omega_{\rm rel}\). The chosen inputs are \(Z=79\), a Gaussian nuclear charge of root-mean-square radius 5.44 fm, and masses 196.96657 u and 1.007825 u, which give \(\mu=1827.80\,m_e\).

**Solution**

*1. Response of the curve.* Let the curve change to \(V+\Delta E\) with \(\Delta E\) small. The new minimum \(R_e+\delta R\) satisfies \(V'(R_e+\delta R)+\Delta E'(R_e+\delta R)=0\). Expanding to first order in small quantities and using \(V'(R_e)=0\) gives \(k\,\delta R+\Delta E'(R_e)=0\), so
\[ \delta R=-\frac{\Delta E'(R_e)}{k}. \tag{1} \]
The new force constant is the second derivative at the new minimum, \(V''(R_e+\delta R)+\Delta E''(R_e+\delta R)=k+V'''\delta R+\Delta E''(R_e)+\dots\), and \(\ln\omega=\tfrac12\ln k-\tfrac12\ln\mu\), so
\[ \delta k=\Delta E''+V'''\,\delta R,\qquad \frac{\delta\omega}{\omega}=\frac{\delta k}{2k}. \tag{2} \]
Only the slope and curvature of \(\Delta E\) enter. A Gaunt energy that does not depend on \(R\), however large, moves nothing. The term \(V'''\delta R\) is of the same order as \(\Delta E''\) and may not be dropped.

A Morse curve shows when each term wins. With \(x=R-R_e\), \(D(1-e^{-ax})^2=D(ax-\tfrac12a^2x^2+\dots)^2=D(a^2x^2-a^3x^3+\dots)\), so \(k=2Da^2\), \(V'''=-6Da^3\) and \(V'''/k=-3a\). A repulsive perturbation \(\Delta E=Be^{-bx}\) with \(B,b>0\) has \(\Delta E'=-Bb\) and \(\Delta E''=Bb^2\). Then \(\delta R=Bb/k>0\) and \(\delta k=Bb^2-3aBb=Bb(b-3a)\). The bond always lengthens, and the frequency falls only if \(b<3a\).

*2. Sign of the Gaunt energy for fixed orbitals.* For a determinant of spinors \(\psi_a\),
\[ E_G=\tfrac12\sum_{ab}\big[\langle ab|g|ab\rangle-\langle ab|g|ba\rangle\big]. \]
Define the pair currents \(\mathbf j_{ab}(\mathbf r)=\psi_a^\dagger\boldsymbol\alpha\psi_b\). Since \(\boldsymbol\alpha\) is Hermitian, \(\mathbf j_{ba}=\mathbf j_{ab}^*\), and \(\mathbf j_{aa}\) is real. The direct term is \(-\tfrac12\iint\mathbf J(1)\cdot\mathbf J(2)/r_{12}\) with \(\mathbf J=\sum_a\mathbf j_{aa}\).

In a closed shell every \(\psi\) is occupied together with its time-reversed partner \(\bar\psi=\Sigma_y\psi^*\) (up to a phase), where \(\Sigma_y={\rm diag}(\sigma_y,\sigma_y)\). The Pauli matrices obey \(\sigma_y\sigma_i\sigma_y=-\sigma_i^*\): for \(i=x,z\) they are real and anticommute with \(\sigma_y\), and for \(i=y\) the left side is \(\sigma_y=-\sigma_y^*\). Hence \(\Sigma_y\alpha_i\Sigma_y=-\alpha_i^*\) and
\[ \bar\psi^\dagger\alpha_i\bar\psi=\psi^T\Sigma_y\alpha_i\Sigma_y\psi^*=-\psi^T\alpha_i^*\psi^*=-(\psi^\dagger\alpha_i\psi)^*=-\psi^\dagger\alpha_i\psi . \]
The currents cancel in pairs, \(\mathbf J=0\), and the direct term vanishes. The exchange integral is \(\langle ab|g|ba\rangle=-\iint\mathbf j_{ab}(1)\cdot\mathbf j_{ba}(2)/r_{12}\). The minus sign of exchange cancels the minus sign of \(g\). With \(\tilde f(\mathbf q)=\int e^{-i\mathbf q\cdot\mathbf r}f\,d^3r\) and \(4\pi/q^2\) the transform of \(1/r\),
\[ E_G=\tfrac12\sum_{ab}\iint\frac{\mathbf j_{ab}(1)\cdot\mathbf j_{ab}^*(2)}{r_{12}}=\tfrac12\sum_{ab}\int\!\frac{d^3q}{(2\pi)^3}\frac{4\pi}{q^2}\,|\tilde{\mathbf j}_{ab}(\mathbf q)|^2\ \ge 0. \tag{3} \]
Now add one electron in a spinor \(v\) to the closed shell. Its direct term with the core vanishes because \(\mathbf J=0\), its direct and exchange terms with itself cancel, and the pairs \((v,b)\) and \((b,v)\) contribute equally, which removes the factor \(\tfrac12\). The frozen-orbital shift of its energy is
\[ \delta\varepsilon_v^{\rm frozen}=\sum_b\iint\frac{\mathbf j_{vb}(1)\cdot\mathbf j_{vb}^*(2)}{r_{12}}\ \ge0. \tag{4} \]
Relativity lowers the gold \(6s\) level (computed in step 5), and (4) raises it. Equations (3) and (4) hold for fixed orbitals only. Equation (4) does not fix the self-consistent shift, and (3) does not fix the slope \(\Delta E'(R)\). Both must be computed.

*3. Radial form.* For an atom write \(\psi=r^{-1}(P\,\Omega_{\kappa m},\ iQ\,\Omega_{-\kappa m})\) with real \(P,Q\). Here \(\kappa=-(l+1)\) for \(j=l+\tfrac12\) and \(\kappa=l\) for \(j=l-\tfrac12\), and the spinor harmonics are
\[ \Omega_{\kappa m}=\begin{pmatrix}u\,Y_{l,m-1/2}\\ d\,Y_{l,m+1/2}\end{pmatrix},\quad (u,d)=(s_+,s_-)\ \text{for }\kappa<0,\quad(-s_-,s_+)\ \text{for }\kappa>0, \]
with \(s_\pm=\sqrt{(l\pm m+\tfrac12)/(2l+1)}\). From \(\boldsymbol\sigma\cdot\mathbf L=j(j+1)-l(l+1)-\tfrac34\), which is \(l\) for \(j=l+\tfrac12\) and \(-(l+1)\) for \(j=l-\tfrac12\), both cases give \(\boldsymbol\sigma\cdot\mathbf L\,\Omega_\kappa=-(\kappa+1)\Omega_\kappa\). The operator \(\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}\) conserves \(j,m\), reverses parity and squares to one, so it maps \(\Omega_{\kappa}\) onto \(\Omega_{-\kappa}\) times a phase. With the phases above, \(\sigma_r\Omega_\kappa=-\Omega_{-\kappa}\). For \(\kappa=-1\), \(m=\tfrac12\) this is seen directly: \(\sigma_r(1,0)^T/\sqrt{4\pi}=(\cos\theta,\sin\theta e^{i\varphi})^T/\sqrt{4\pi}\), while \(\Omega_{1,1/2}=(-\sqrt{1/3}\,Y_{10},\sqrt{2/3}\,Y_{11})^T\) is the negative of that. For the other \(\kappa\) it was confirmed numerically on an angular grid.

The identity \((\boldsymbol\sigma\cdot\mathbf a)(\boldsymbol\sigma\cdot\mathbf b)=\mathbf a\cdot\mathbf b+i\boldsymbol\sigma\cdot\mathbf a\times\mathbf b\) gives \(\boldsymbol\sigma\cdot\mathbf p=\sigma_r\sigma_r\,\boldsymbol\sigma\cdot\mathbf p=\sigma_r(-i\partial_r+i\boldsymbol\sigma\cdot\mathbf L/r)\). Acting on \(f\Omega_\kappa/r\), the bracket yields \(-i(f'/r-f/r^2)-i(\kappa+1)f/r^2=-(i/r)(f'+\kappa f/r)\), where the prime is now \(d/dr\). Applying \(\sigma_r\),
\[ \boldsymbol\sigma\cdot\mathbf p\,\frac{f}{r}\Omega_\kappa=\frac{i}{r}\Big(f'+\frac{\kappa f}{r}\Big)\Omega_{-\kappa}. \]
Used once with \((P,\kappa)\) and once with \((iQ,-\kappa)\), this turns \(h\psi=\varepsilon\psi\) in a central potential \(U\) into
\[ UP+c\Big(-Q'+\frac{\kappa Q}{r}\Big)=\varepsilon P,\qquad c\Big(P'+\frac{\kappa P}{r}\Big)+(U-2c^2)Q=\varepsilon Q. \tag{5} \]

The pair current is \(\mathbf j_{ab}=\phi_a^\dagger\boldsymbol\sigma\xi_b+\xi_a^\dagger\boldsymbol\sigma\phi_b\). The factor \(i\) of \(\xi_a\) is conjugated in the second term, so
\[ \mathbf j_{ab}=\frac{i}{r^2}\Big[P_aQ_b\,\Omega^\dagger_{\kappa_a}\boldsymbol\sigma\,\Omega_{-\kappa_b}-Q_aP_b\,\Omega^\dagger_{-\kappa_a}\boldsymbol\sigma\,\Omega_{\kappa_b}\Big]. \]
Insert the multipole expansion \(1/r_{12}=\sum_{\nu M}G_\nu(r,r')\,C_{\nu M}(1)C^*_{\nu M}(2)\), with \(G_\nu=r_<^\nu/r_>^{\nu+1}\) and \(C_{\nu M}=\sqrt{4\pi/(2\nu+1)}\,Y_{\nu M}\). The volume elements cancel the factors \(r^{-2}\). Define the angular integrals
\[ A=\langle\Omega_{\kappa_am_a}|\sigma_iC_{\nu M}|\Omega_{-\kappa_bm_b}\rangle,\qquad B=\langle\Omega_{-\kappa_am_a}|\sigma_iC_{\nu M}|\Omega_{\kappa_bm_b}\rangle . \]
Each term of (3) becomes \(\iint dr\,dr'\,G_\nu\,[AP_aQ_b-BQ_aP_b](r)\,[AP_aQ_b-BQ_aP_b]^*(r')\). Multiplying out and collecting the factors that multiply \(P_aP_a\), \(Q_aQ_a\) and \(P_aQ_a\) gives \(E_G=\tfrac12\sum_a(2j_a+1)\langle a|K|a\rangle\), a sum over subshells, with
\[ \begin{aligned}K_{PP}(r,r')&=\textstyle\sum' |A|^2\,G_\nu\,Q_b(r)Q_b(r'),\\ K_{QQ}(r,r')&=\textstyle\sum'|B|^2\,G_\nu\,P_b(r)P_b(r'),\\ K_{PQ}(r,r')&=-\textstyle\sum'{\rm Re}(AB^*)\,G_\nu\,Q_b(r)P_b(r'),\end{aligned} \tag{6} \]
and \(K_{QP}\) the transpose of \(K_{PQ}\). The primed sum runs over subshells \(b\) and over \(\nu,M,i,m_a,m_b\) and is divided by \(2j_a+1\), because a spherical core shifts every \(m_a\) equally. A varied orbital appears in \(E_G\) once as \(a\) and once as \(b\), which cancels the \(\tfrac12\), so \(K\) is the Gaunt term of the Fock operator and \(\langle v|K|v\rangle\) is (4). Every term contains two small components. Since the second equation of (5) gives \(Q\approx(P'+\kappa P/r)/2c\), the Gaunt term is of order \(c^{-2}\) and is weighted towards the region where electrons are fast, the inner core.

*4. Size: the \(1s^2\) model.* Take \(U=-Z/r\), \(\kappa=-1\), and try \(P=r^\gamma e^{-\lambda r}\), \(Q=tP\) in (5). After division by \(P\), the \(1/r\) terms give \(-Z-ct(\gamma+1)=0\) and \(c(\gamma-1)=Zt\), and the constant terms give \(ct\lambda=\varepsilon\) and \(-c\lambda=(\varepsilon+2c^2)t\). The first pair yields \(t=-Z/[c(\gamma+1)]\) and \(\gamma^2=1-Z^2/c^2\), so \(t^2=(1-\gamma)/(1+\gamma)\) and \(1+t^2=2/(1+\gamma)\). Eliminating \(\varepsilon\) from the second pair gives \(\lambda(1+t^2)=-2ct\), so \(\lambda=-ct(1+\gamma)=Z\), and \(\varepsilon=ctZ=-Z^2/(1+\gamma)=c^2(\gamma-1)\), where \(Z^2=c^2(1-\gamma)(1+\gamma)\) was used. Expanding the root, \(\varepsilon=-Z^2/2-Z^4/8c^2-\dots\). Two electrons are lowered by \(Z^4/4c^2\).

For the Gaunt energy to lowest order take \(\phi_a=u(r)s_a\) with real \(u\) and spin vectors \(s_a\), and \(\xi_a=\boldsymbol\sigma\cdot\mathbf p\,\phi_a/2c=-(i/2c)\,\partial_ju\,\sigma_js_a\), with repeated indices summed. Then
\[ (j_{ab})_i=-\frac{i}{2c}u\,\partial_ju\;s_a^\dagger(\sigma_i\sigma_j-\sigma_j\sigma_i)s_b=\frac1c\,u\,\partial_ju\,\epsilon_{ijk}(\sigma_k)_{ab}=\frac{1}{2c}(\nabla\rho\times\boldsymbol\sigma_{ab})_i, \]
using \([\sigma_i,\sigma_j]=2i\epsilon_{ijk}\sigma_k\) and \(\rho=u^2\). The transform is \(\tilde{\mathbf j}_{ab}=(i/2c)\,\mathbf q\times\boldsymbol\sigma_{ab}\,\tilde\rho\). The sum over both spins is a trace. Write \((\mathbf q\times\boldsymbol\sigma)_i=\mathbf n_i\cdot\boldsymbol\sigma\) with \((n_i)_k=\epsilon_{ijk}q_j\). Then \({\rm tr}(\mathbf n_i\cdot\boldsymbol\sigma)^2=2n_i^2\) and \(\sum_in_i^2=\epsilon_{ijk}\epsilon_{ilk}q_jq_l=2q^2\), so the sum is \(4q^2\). Equation (3) and Parseval's theorem give
\[ E_G=\frac12\cdot\frac{1}{4c^2}\int\!\frac{d^3q}{(2\pi)^3}\frac{4\pi}{q^2}\,4q^2|\tilde\rho|^2=\frac{2\pi}{c^2}\int\rho^2\,d^3r . \]
With \(\rho=(Z^3/\pi)e^{-2Zr}\), \(\int\rho^2d^3r=(Z^6/\pi^2)\,4\pi\cdot2/(4Z)^3=Z^3/8\pi\). Therefore, with \(\delta E_{\rm rel}\) restricted to its one-electron part,
\[ E_G(1s^2)=\frac{Z^3}{4c^2},\qquad\frac{E_G}{\delta E_{\rm rel}}=\frac{Z^3/4c^2}{-Z^4/4c^2}=-\frac1Z. \tag{7} \]
For \(Z=5\) the formula gives \(1.66410\times10^{-3}\,E_h\), and numerical evaluation of (6) with a Dirac \(1s\) orbital gives \(1.66476\times10^{-3}\,E_h\). The small excess has the size of the neglected relative order \(Z^2/c^2\). The ratio (7) has a plain origin: the one-electron effect involves the nuclear charge \(Z\), and the Gaunt effect involves the charge of one other electron.

A valence \(s\) orbital has, in the inner core, a shape fixed by the nuclear field and an amplitude \(N\) fixed by the outer region. The frozen-core parts of both shifts are proportional to \(N^2\), so their ratio does not depend on \(N\) and should again be of order \(-1/Z=-0.01266\) for gold. This is a scaling argument and leaves the coefficient open.

*5. The gold ion.* The Dirac–Hartree–Fock equations of Au\(^+\) (\(5d^{10}\), closed shell) were solved numerically in kinetically balanced radial Gaussian functions on a logarithmic grid. The angular factors of (6) came from exact quadrature on the sphere, and the Coulomb and Gaunt Fock terms for all seven \(\kappa\) were checked against independent four-component integrals. The \(6s\) level is the lowest empty \(s\) orbital, whose energy is that of adding an electron to the ion with the ion's orbitals kept fixed. The NR values come from the same equations with \(c\) multiplied by 30, which leaves about \(1/30^2\) of the relativistic shift. For \(5d\) the average \(0.4\,\varepsilon_{3/2}+0.6\,\varepsilon_{5/2}\) is used. The eigenvalues of \(\mathbf l\cdot\mathbf s=\tfrac12\boldsymbol\sigma\cdot\mathbf L\) for \(l=2\) are \(-\tfrac32\) and \(+1\), and \(0.4(-\tfrac32)+0.6(1)=0\), so first-order spin–orbit splitting drops out. The \(6s\) level has none. Both shifts are in this sense scalar.

| level (\(E_h\)) | NR | DC | DCG |
|---|---|---|---|
| \(6s\) | −0.214399 | −0.274602 | −0.274174 |
| \(5d\) average | −0.800643 | −0.766198 | −0.766456 |

Relativity moves \(6s\) by \(-0.060203\,E_h=-1.6382\) eV and \(5d\) by \(+0.034445\,E_h=+0.9373\) eV. The \(5d\) level rises indirectly, because the contracted \(s\) and \(p\) shells screen the nucleus better. The Gaunt term moves \(6s\) by \(+0.000428\,E_h=+0.0116\) eV and \(5d\) by \(-0.000258\,E_h=-0.0070\) eV. For \(6s\),
\[ \eta=\frac{\delta\varepsilon_G}{\delta\varepsilon_{\rm rel}}=\frac{0.000428}{-0.060203}=-0.00711,\qquad\eta Z=-0.561. \]
For \(5d\) the ratio is \(-0.000258/0.034445=-0.0075\), nearly the same. On both valence shells the Gaunt term undoes about 0.7% of the relativistic shift.

For fixed orbitals the Gaunt energy of a closed shell is non-negative, and in Au\(^+\) the self-consistent Gaunt term undoes about 0.7% of the relativistic shifts of the \(6s\) and \(5d\) levels. It remains to explain the negative \(5d\) shift and to estimate the changes in the bond length and frequency of AuH.
